# Variational lower bounds on the phonon Boltzmann lattice conductivity

In the linearised Boltzmann equation, phonon heat conduction is governed by two objects: a vector $b$, which says how strongly a temperature gradient drives each mode, and a matrix $P$, which says how collisions restore equilibrium. The drive enters twice, once in creating the disturbance and once in the heat it carries, so multiplying $b$ by $s$ must multiply the conductivity by $s^2$. Multiplying every collision rate by $s$ must divide it by $s$. Suppose that a guessed distribution $f$ is to yield an estimate of the form $(b\cdot f)^\alpha(f^{\mathsf T}Pf)^\beta$. The two scalings require $\alpha=2$ and $\beta=-1$. Since $\alpha+2\beta=0$, the estimate is then independent of the amplitude of $f$, and its form is

$$
\kappa[f]=C\,\frac{(b\cdot f)^2}{f^{\mathsf T}Pf}.
$$

Scaling gives neither the constant $C$ nor the sign of the error. Both follow from the transport equation.

Let $\lambda$ label a mode with wavevector $\mathbf q$, branch $s$, angular frequency $\omega_\lambda$ and velocity component $v_\lambda$ along $x$, in a crystal of volume $V$. Put $x_\lambda=\hbar\omega_\lambda/k_BT$ and $n^0_\lambda=1/(e^{x_\lambda}-1)$, and write the disturbed occupation as

$$
n_\lambda=n^0_\lambda+n^0_\lambda(n^0_\lambda+1)\phi_\lambda,\qquad
\phi_\lambda=-\frac{dT}{dx}f_\lambda .
$$

To first order in the gradient, the drift term of the steady Boltzmann equation contains the equilibrium occupation alone. Because $\partial n^0/\partial T=n^0(n^0+1)\hbar\omega/(k_BT^2)$, the equation reads

$$
b_\lambda\frac{dT}{dx}=\left(\frac{\partial n_\lambda}{\partial t}\right)_{\rm coll}=-(P\phi)_\lambda,
\qquad
b_\lambda=\frac{n^0_\lambda(n^0_\lambda+1)\hbar\omega_\lambda v_\lambda}{k_BT^2}.
$$

Inserting $\phi=-(dT/dx)f$ and cancelling the gradient gives $Pf=b$. Let $f^*$ be a solution. The heat flux is

$$
J=\frac1V\sum_\lambda\hbar\omega_\lambda v_\lambda n^0_\lambda(n^0_\lambda+1)\phi_\lambda
=-\frac{dT}{dx}\,\frac{k_BT^2}{V}\,b\cdot f^* ,
$$

and $J=-\kappa\,dT/dx$ identifies

$$
\kappa=C\,b\cdot f^*,\qquad C=\frac{k_BT^2}{V}.
$$

Here $f$ has the unit m/K, $b$ has m/(s K) and $P$ has 1/s, so $\kappa$ comes out in W/(m K).

The properties of $P$ come from the collisions. Consider the event $\lambda_1+\lambda_2\to\lambda_3$ and its reverse, with common strength $W$. The net forward rate is

$$
W\left[n_1n_2(1+n_3)-(1+n_1)(1+n_2)n_3\right]
=W(1+n_1)(1+n_2)n_3\left[\frac{n_1}{1+n_1}\frac{n_2}{1+n_2}\frac{1+n_3}{n_3}-1\right].
$$

At equilibrium $n/(1+n)=e^{-x}$, so the product of ratios is $e^{-x_1-x_2+x_3}$, which equals one when energy is conserved. A small disturbance changes $\ln[n/(1+n)]$ by $\delta n/[n(1+n)]=\phi$. The bracket therefore becomes $\phi_1+\phi_2-\phi_3$ to first order, and the net rate is $R(\phi_1+\phi_2-\phi_3)$, with the equilibrium rate $R=Wn^0_1n^0_2(1+n^0_3)$.

Let $s$ be the vector with entries $+1$ at $\lambda_1$ and $\lambda_2$, $-1$ at $\lambda_3$, and zero elsewhere. The net rate is $R\,s\cdot\phi$. Each net event removes one phonon from the first two modes and adds one to the third, so it contributes $-R\,s\,(s\cdot\phi)$ to $\partial n/\partial t$. Summing over distinct events,

$$
P=\sum_{\rm events}R\,s\,s^{\mathsf T},\qquad
\phi^{\mathsf T}P\phi=\sum_{\rm events}R\,(s\cdot\phi)^2
=\frac12\sum_{\lambda_1\lambda_2\lambda_3}R\,(\phi_1+\phi_2-\phi_3)^2\ge0 .
$$

This shows symmetry and positive semidefiniteness together. The factor $\tfrac12$ appears because the last sum counts $(\lambda_1,\lambda_2)$ and $(\lambda_2,\lambda_1)$ separately. It also covers $\lambda_1=\lambda_2$. The cubic Hamiltonian $\tfrac16\sum V_3AAA$, where $A$ is the phonon displacement operator, has six orderings of three distinct labels and three when two coincide. The amplitude is then $V_3/2$ instead of $V_3$, while the thermal average of $n(n-1)$ is $2(n^0)^2$; the rate is $\tfrac14\cdot2=\tfrac12$ of the general expression. Elastic defect scattering fits the same pattern with $s\cdot\phi=\phi_1-\phi_2$.

The bound now follows from completing a square. Define $F[f]=2b\cdot f-f^{\mathsf T}Pf$. Since $b=Pf^*$ and $P$ is symmetric, $b\cdot f=f^{*\mathsf T}Pf=f^{\mathsf T}Pf^*$, and

$$
F[f]=f^{*\mathsf T}Pf+f^{\mathsf T}Pf^*-f^{\mathsf T}Pf
=b\cdot f^*-(f-f^*)^{\mathsf T}P(f-f^*)\le b\cdot f^* .
$$

Replace $f$ by $cf$, which turns $F$ into $2c\,b\cdot f-c^2f^{\mathsf T}Pf$. For $f^{\mathsf T}Pf>0$ its maximum lies at $c=b\cdot f/f^{\mathsf T}Pf$, and inserting this value gives

$$
\boxed{\;\kappa\ \ge\ \frac{k_BT^2}{V}\,\frac{(b\cdot f)^2}{f^{\mathsf T}Pf}\;}
$$

Equality requires $cf-f^*$ to be a null vector of $P$. An admissible trial is thus any real $f$ with $f^{\mathsf T}Pf>0$; it need not solve any equation. Replacing $v_x$ by the velocity along another direction bounds the conductivity along that direction, but an off-diagonal tensor element is not bounded in this way.

Symmetry is needed as well as positivity. Take, in dimensionless form,

$$
P'=\begin{pmatrix}1&1\\-1&1\end{pmatrix},\qquad b=\begin{pmatrix}1\\0\end{pmatrix}.
$$

The quadratic form is $f_1^2+f_2^2>0$, and $P'f=b$ has the solution $f=(\tfrac12,\tfrac12)$, so $b\cdot f=\tfrac12$. The trial $(1,0)$ gives the quotient 1, twice the true value. The quadratic form does not see the antisymmetric part, which nevertheless affects the solution.

For a finite set of modes, null vectors decide whether $\kappa$ is finite. If $z^{\mathsf T}Pz=0$, every term $R(s\cdot z)^2$ vanishes, so $z$ is a quantity conserved in each event. Energy, $z=\omega$, is one. It does no harm, because with time-reversal symmetry $\omega$ is even and $v$ is odd under $\mathbf q\to-\mathbf q$, which makes $b\cdot\omega=0$. If some null vector has $b\cdot z\ne0$, then $Pf=b$ has no solution, since multiplying it by $z^{\mathsf T}$ would give $0=b\cdot z$. Adding ever more of $z$ to a trial raises the numerator of the quotient without changing its denominator, so the bound grows without limit and $\kappa$ is infinite. As the mesh is refined, $\kappa$ can also diverge without such a vector if long waves scatter too weakly, for instance when elastic defect scattering with a rate proportional to $\omega^4$ acts alone.

Crystal momentum is such a vector when Umklapp processes and defect scattering are absent. To approach this limit, write $P=P_N+\eta P_U$, with normal and Umklapp parts, and let the three columns of $Q$ hold the components of the wavevector folded into the first zone, so that $P_NQ=0$. Try $f^*=Qa/\eta+h+O(\eta)$. At order $\eta^0$ the equation is

$$
P_Nh+P_UQa=b .
$$

Multiplying by $Q^{\mathsf T}$ removes the first term and leaves $Q^{\mathsf T}P_UQ\,a=Q^{\mathsf T}b$. If energy and crystal momentum are the sole null vectors of $P_N$, a solution $h$ then exists, and

$$
\eta\kappa\ \to\ C\,(Q^{\mathsf T}b)^{\mathsf T}(Q^{\mathsf T}P_UQ)^{-1}(Q^{\mathsf T}b)\qquad(\eta\to0).
$$

The right-hand side is the best bound from drifting distributions $f=Qa$, evaluated at $\eta=1$. Drift is a good trial when $b$ overlaps appreciably with it and normal scattering relaxes every heat-carrying departure from drift much faster than Umklapp scattering relaxes either these departures or the drift itself. A small Umklapp share in the summed rates does not guarantee this, and drift can then be a poor trial.

The relaxation-time approximation replaces $P$ by the diagonal matrix $D$ of total out-scattering, with lifetimes $\tau=n^0(n^0+1)/D$. It gives $\kappa_{\rm RT}=C\,b^{\mathsf T}D^{-1}b$. This number is not itself a variational bound. Used as a trial, $f=D^{-1}b$ satisfies $b\cdot f=f^{\mathsf T}Df$, hence

$$
\kappa\ge C\left(2b\cdot f-f^{\mathsf T}Pf\right)=\kappa_{\rm RT}-C\,f^{\mathsf T}(P-D)f .
$$

If the last quadratic form is negative or zero, $\kappa_{\rm RT}$ lies at or below $\kappa$; if it is positive, that conclusion is lost. Pure backscattering between two opposite modes is a counterexample: with $P=\begin{pmatrix}1&-1\\-1&1\end{pmatrix}$, $D=1$ and $b=(1,-1)$, the solution $f^*=(\tfrac12,-\tfrac12)$ gives $b\cdot f^*=1$, whereas $b^{\mathsf T}D^{-1}b=2$. Each event reverses the flow, so the flow decays at twice the out-scattering rate. The quotient for the same trial is $2^2/4=1$, as it should be.

A trial with a small error does better than its own heat flux suggests. Let $f=f^*+\epsilon g$, and set $A=b\cdot f^*=f^{*\mathsf T}Pf^*$, $p=b\cdot g=f^{*\mathsf T}Pg$ and $r=g^{\mathsf T}Pg$. Then

$$
A-\frac{(A+\epsilon p)^2}{A+2\epsilon p+\epsilon^2r}
=\frac{\epsilon^2(Ar-p^2)}{A+2\epsilon p+\epsilon^2r},
$$

because the terms $A^2$ and $2\epsilon Ap$ cancel in the numerator. The Cauchy–Schwarz inequality for $P$ makes $Ar-p^2\ge0$. The deficit is of second order, while the flux $b\cdot f=A+\epsilon p$ is in general wrong at first order.

Several trials $g_j$ can be combined as $f=\sum_ja_jg_j$. With $c_j=b\cdot g_j$ and $M_{ij}=g_i^{\mathsf T}Pg_j$, the functional is $2c\cdot a-a^{\mathsf T}Ma$. It is stationary at $Ma=c$, and for invertible $M$ its maximum gives $\kappa\ge C\,c^{\mathsf T}M^{-1}c$. Enlarging the set cannot lower this bound, since the old combinations remain available. A systematic choice is the Krylov sequence $g_j=(D^{-1}P)^jD^{-1}b$, $j=0,1,2,\dots$, which begins with the relaxation-time distribution.

As an example, take a model fcc crystal with one atom of mass $m=50$ u per cell at 300 K. The energy of a bond between neighbours at distance $d=0.30$ nm is expanded to third order as $\tfrac12kx^2+\tfrac16gx^3$, where $x$ is the bond extension, $k=20$ N/m and $g=-9.0\times10^{11}$ N/m². For a relative displacement $\Delta$ with component $\Delta_L$ along the bond, $x=\Delta_L+(\Delta^2-\Delta_L^2)/(2d)+\dots$, so the cubic energy per bond is

$$
\frac g6\Delta_L^3+\frac{k}{2d}\Delta_L(\Delta^2-\Delta_L^2).
$$

The second term arises from bond rotation and is present even for $g=0$. Inserting the phonon expansion of the displacements into the sum over bonds yields $V_3$, and $W=(2\pi/\hbar^2)|V_3|^2\delta(\omega_1+\omega_2-\omega_3)$. For one triad of modes, the bond sum was tested against finite differences of the full supercell energy.

A $7\times7\times7$ mesh without the zero wavevector has $3(343-1)=1026$ modes. On a mesh the delta function must be broadened, here to a Gaussian of width 0.35 THz, and forward and reverse equilibrium rates then differ slightly. Their geometric mean restores symmetry. Since $n^0(n^0+1)=1/[4\sinh^2(x/2)]$, it is

$$
R=\frac{W}{8\sinh(x_1/2)\sinh(x_2/2)\sinh(x_3/2)},
$$

which equals the true rate when energy is conserved. The broadening itself still leaves a small violation of energy conservation, because it admits events with $\omega_1+\omega_2\ne\omega_3$: $\omega^{\mathsf T}P\omega/\omega^{\mathsf T}D\omega$ is 0.002 instead of zero. The smallest $\omega\tau$ is 33, so every mode on the mesh lives for several periods, as the Boltzmann description needs.

Solving $Pf=b$ gives $\kappa=22.66$ W/(m K) for this mesh and broadening; this is not a converged value. On the same mesh, halving the width gives 28.6 W/(m K) and doubling it 15.9 W/(m K), and the percentages quoted next shift as well, so all of them describe this one operator. The trial $f=\omega v$, which corresponds to one lifetime for all modes, proves $\kappa\ge13.75$ W/(m K), or 61 % of the full value. Drift along $x$ proves 6.95 W/(m K), 31 %. (Twelve mesh wavevectors lie on the square zone faces, where two folded images are equally short; one image is chosen, with its negative for $-\mathbf q$, and the choice does not change this value at the precision given.) The relaxation-time distribution proves 17.18 W/(m K), 76 %, and the best combination of the three 18.76 W/(m K), 83 %.

The relaxation-time value itself is 13.96 W/(m K). Because the quotient is $\kappa_{\rm RT}^2/(C f^{\mathsf T}Pf)$, the printed values give $C f^{\mathsf T}Pf=13.96^2/17.18=11.34$ W/(m K). Hence $C f^{\mathsf T}(P-D)f=11.34-13.96=-2.62$ W/(m K), which is negative, and here $\kappa_{\rm RT}$ does lie below $\kappa$. Normal processes make up 75 % of the summed out-scattering rates, but their contribution to this form was not separated from that of Umklapp processes.

The Krylov bounds rise quickly: 17.18, 21.61, 22.56 and 22.65 W/(m K) for one to four vectors. Two of these vectors already do better than the three physically motivated trials together. Distorting the solution by a factor $1+0.1\,\omega/\omega_{\max}$ changes the flux by 6.3 % but lowers the bound by 0.08 %, both relative to the full value. With Umklapp scattering reduced by $\eta=10^{-1}$, $10^{-3}$ and $10^{-5}$, $\eta\kappa$ is 9.01, 6.971 and 6.950 W/(m K), approaching the predicted 6.949 W/(m K).

The linearisation was tested separately on a ten-mode gas with exact resonances. Differentiating its nonlinear collision term reproduced $-P$, and integrating its nonlinear equation in time to the steady state gave the same conductivity as the matrix, 2.0418 in dimensionless units.

In a first-principles calculation the bound refers to the conductivity of the operator actually built, with its force constants, mesh and broadening, provided that this operator is symmetric and positive semidefinite. A broadening width that differs from mode to mode can break the symmetry. The result is not a bound on a measured value, and it leaves out heat carried by coherence between branches. Nor does it survive the addition of further scattering. If a positive semidefinite $P_+$ is added to $P$ with $b$ unchanged, $f^{\mathsf T}Pf$ cannot decrease for any trial, so the maximum of the quotient, and with it $\kappa$, cannot increase. A bound computed from three-phonon events alone may therefore exceed the conductivity found once defects or four-phonon events are included; the trial $f$ can be kept, but its denominator must be evaluated with the enlarged operator.

## Computed results

```
TEN-MODE GAS (dimensionless)
number of resonant events: 44
relative error of linearised operator: 2.2e-13
conductivity from matrix: 2.041846
conductivity from time integration: 2.041846
TWO-MODE CASES (dimensionless)
backscattering, full: 1.000
backscattering, relaxation-time value: 2.000
backscattering, variational quotient: 1.000
nonsymmetric matrix, full: 0.500
nonsymmetric matrix, quotient: 1.000
FCC MODEL CRYSTAL
mass: 50.0 u; spring constant: 20.0 N/m
bond length: 0.30 nm; temperature: 300 K
third derivative of pair potential: -9.00e+11 N/m^2
mesh: 7 x 7 x 7; modes kept: 1026
highest mesh frequency: 6.812 THz
Gaussian width (frequency): 0.349 THz
coupling, supercell/formula: 0.999999
median lifetime: 4.931 ps
smallest omega*lifetime: 33.49
Umklapp share of summed out-rates: 0.2461
smallest scaled eigenvalue: 1.791e-03
largest scaled eigenvalue: 2.8131
energy-vector quotient from broadening: 2.180e-03
full conductivity: 22.6578 W/(m K)
relaxation-time value: 13.9587 W/(m K)
bound, constant relaxation time: 13.7540 W/(m K), 60.70 %
bound, drifting distribution: 6.9482 W/(m K), 30.67 %
bound, relaxation-time distribution: 17.1768 W/(m K), 75.81 %
bound, best combination: 18.7627 W/(m K), 82.81 %
Krylov bound, dimension 1: 17.17685 W/(m K)
Krylov bound, dimension 2: 21.60809 W/(m K)
Krylov bound, dimension 3: 22.56378 W/(m K)
Krylov bound, dimension 4: 22.65388 W/(m K)
Krylov bound, dimension 5: 22.65764 W/(m K)
Krylov bound, dimension 6: 22.65778 W/(m K)
highest of 300 random bounds / full: 0.999783
10 % shape error, bound deficit: 0.0799 %
10 % shape error, flux error: 6.276 %
deficit ratio on doubling error: 3.950
flux-error ratio on doubling error: 2.000
Umklapp factor 1e-01: factor*kappa = 9.0077 W/(m K)
Umklapp factor 1e-03: factor*kappa = 6.9712 W/(m K)
Umklapp factor 1e-05: factor*kappa = 6.9496 W/(m K)
predicted weak-Umklapp limit: 6.9494 W/(m K)
```
